# Deliquescence of a two-salt residue: limits and scaling

**Student:** Why should ammonium nitrate make ammonium sulfate on a wafer liquefy in drier air?

**Lecturer:** Call the sulfate salt 1 and the nitrate salt 2. Assume equilibrium at fixed temperature and pressure, an inert wafer, nonvolatile salts in contact, and no surface energies. The solids are the pure anhydrous salts, without hydrates, double salts or solid solutions. The relative humidity $h$ equals the solution's water activity $a_w$. With molalities $m_i$, salt activities $a_i$ and water's molar mass $M_w$, the Gibbs–Duhem relation reads

$$d\ln a_w=-M_w(m_1\,d\ln a_1+m_2\,d\ln a_2).\tag{1}$$

Solid 1 fixes $a_1$, leaving

$$d\ln a_w=-M_wm_2\,d\ln a_2.\tag{2}$$

**Student:** But adding salt 2 can precipitate salt 1. Why must $a_2$ rise?

**Lecturer:** Assume a stable solution, so the symmetric matrix $H_{ij}=\partial\ln a_i/\partial m_j$ is positive definite. Fixed $a_1$ means $dm_1=-(H_{12}/H_{11})\,dm_2$, hence

$$\frac{d\ln a_2}{dm_2}=\frac{\det H}{H_{11}}>0.$$

Thus $a_w$ falls from $h_1$, pure salt 1's deliquescence humidity, until salt 2 saturates too. We assume this *eutonic* point exists, at humidity $h_E$. Exchanging labels gives $h_E<h_2$. By (1), raising either activity lowers $a_w$, so any solution below $h_E$ is supersaturated. Above $h_E$, the doubly saturated solution absorbs water until one solid is gone. Liquefaction therefore starts at $h_E$.

## Dimensionless groups

**Student:** That gives a sign, but no size.

**Lecturer:** Take a model of fully dissociated, unreactive ions, ideal on the molality scale with standard molality $m^\circ$. Ammonium is shared, so

$$a_1=\frac{(2m_1+m_2)^2m_1}{(m^\circ)^3},\qquad a_2=\frac{(2m_1+m_2)m_2}{(m^\circ)^2},$$

and (1) integrates to $\ln a_w=-M_w(3m_1+2m_2)$. Expressing saturation through the pure-salt solubilities $s_1,s_2$ eliminates $m^\circ$. Since $M_w$ is an inverse molality, a residue containing amounts $n_1,n_2$ has three groups:

$$\varepsilon=M_ws_1,\qquad r=s_2/s_1,\qquad q=n_2/n_1.$$

Set $x=m_1/s_1$, $y=m_2/s_1$, $u=2x+y$ and $S=3x+2y$. Then $h=e^{-\varepsilon S}$, $h_1=e^{-3\varepsilon}$ and $h_2=e^{-2\varepsilon r}$. Sulfate saturation, $xu^2=4$, gives

$$y=u-8/u^2,\qquad S=2u-4/u^2,\qquad u\ge2.$$

## Little and much dissolved nitrate

**Student:** Each nitrate unit brings two ions, so surely $dS/dy=2$.

**Lecturer:** Put $u=2+\delta$. Then $y=3\delta-\tfrac32\delta^2+\dots$, so $\delta=y/3+y^2/18+\dots$ and

$$S=3+y+y^2/12+\dots\qquad(y\ll1).$$

Here $x\simeq1-y/3$: each added unit precipitates a third of a sulfate unit, removing one ion. For large $y$, $x\simeq4/y^2$ and your slope emerges:

$$S=2y+12/y^2+\dots\qquad(y\gg1).$$

The slope $dS/dy=(2u^3+8)/(u^3+16)$ passes halfway between 1 and 2 at $u^3=32$, which places the crossover at $y=3/2^{1/3}$.

## The solubility ratio

**Student:** Then a more soluble partner should deepen the lowering indefinitely.

**Lecturer:** Relative to $h_1$, yes; but compare with the lower pure threshold. Nitrate saturation adds $uy=r^2$, so the eutonic value of $u$ is the positive root of

$$u^3-r^2u-8=0.\tag{3}$$

For small $r$, $y(2+y/3+\dots)=r^2$ gives $y_E=r^2/2-r^4/24+\dots$. For large $r$, put $u=r(1+z)$. Then $2z+3z^2+z^3=8/r^3$, so $z=4/r^3-24/r^6+\dots$. Substitution yields

$$S_E=\begin{cases}3+r^2/2-r^4/48+\dots,&r\ll1,\\ 2r+4/r^2-16/r^5+\dots,&r\gg1.\end{cases}$$

Define $P=\max(3,2r)$ and $D=S_E-P$, so that

$$h_E=\min(h_1,h_2)\,e^{-\varepsilon D}.$$

$D$ vanishes at both extremes. Because $a_2\propto r^2$ at fixed $s_1$, equation (2) gives $dS_E/dr=2y_E/r$. This lies between 0 and 2, since $y_E^2<uy_E=r^2$. Hence $D$ peaks at the crossover $r=3/2$, where $h_1=h_2$; equation (3) gives the peak value 1.03.

## The concentration scale

**Student:** Does the gap in humidity at least grow with $\varepsilon$?

**Lecturer:** At fixed $r$ the gap is

$$\Delta=\min(h_1,h_2)-h_E=e^{-\varepsilon P}\left(1-e^{-\varepsilon D}\right).$$

For $\varepsilon S_E\ll1$ it grows as $\varepsilon D\,[1-\varepsilon(P+D/2)+\dots]$. For $\varepsilon D\gg1$ it decays as $e^{-\varepsilon P}$, with relative correction $-e^{-\varepsilon D}$. Setting $d\Delta/d\varepsilon=0$ locates the turnover:

$$\varepsilon_*=\frac{\ln(1+D/P)}{D}.$$

## The mixing ratio

**Student:** Equation (3) lacks $q$. How can a trace of nitrate shift the threshold by a finite amount?

**Lecturer:** The trace limits how much dissolves. At $h_E$ the salts dissolve in the ratio $q_E=y_E/x_E$. For $q<q_E$, solid nitrate runs out with a fraction $q/q_E$ of the sulfate dissolved; for $q>q_E$, solid sulfate runs out first. The last crystal disappears at $h_f=e^{-\varepsilon S_f}$, where $y/x=q$. Inserting this into the remaining solid's saturation condition gives

$$S_f=\begin{cases}(3+2q)(1+q/2)^{-2/3},&q\le q_E,\\ r(2+3/q)(1+2/q)^{-1/2},&q\ge q_E.\end{cases}$$

The limits are $3+q-q^2/4+\dots$ for small $q$ and $2r+r/q+\dots$ for large $q$, so $h_f$ approaches the pure thresholds. At the crossover $q_E$, everything dissolves at $h_E$.

## Numbers

**Student:** And on our wafer?

**Lecturer:** Take $M_w$ = 18.0 g/mol and assumed solubilities $s_1$ = 4 mol/kg and $s_2$ = 12 mol/kg. The results are the model's, not the real salts'. With $\varepsilon$ = 0.0721 and $r$ = 3.0:

| Residue | Onset humidity (%) |
|---|---|
| Sulfate alone | 80.6 |
| Nitrate alone | 64.9 |
| Mixture | 63.1 |

We are on the large-$r$ side: $D$ = 0.393, against 0.379 from the two correction terms. The gap is 1.8 percentage points, and $\varepsilon$ lies below $\varepsilon_*$ = 0.161.

A residue with $q$ = 0.1 lies below $q_E$ = 7.59. Just above $h_E$ it has dissolved all its nitrate and 1.3% of its sulfate. Its last crystal disappears at 80.0% relative humidity.